# Virial theorem and density scaling of the Hartree layer

**Question.** Electrons in one subband sit against a hard wall at $z=0$. How are the kinetic energy, the depletion energy and the Hartree energy tied together, and how does the level $E_0$ scale with the sheet density $n_s$? I test the answer on a silicon inversion layer at threshold.

## Premises and conventions

- The semiconductor fills $z>0$. The subband function $\psi(z)$ is real, normalised and zero at the wall, and $\rho=\psi^2$.
- The band is parabolic with mass $m$ along $z$. All electrons share $\psi$. Image, exchange and correlation potentials are left out.
- $V$ is the potential energy of an electron. I write $\kappa=e^2/\varepsilon$, with $\varepsilon=\varepsilon_r\varepsilon_0$ the permittivity of the semiconductor.
- The field of the depletion charge is taken as uniform across the electron layer, so $V_\text{dep}(z)=\kappa N_\text{dep}z$. The sheet density $N_\text{dep}$ is held fixed when $\psi$ is varied.
- The electrons' share of the field vanishes beyond the layer. Poisson's equation then gives
$$V_H'(z)=\kappa n_s\int_z^\infty\rho(z')\,dz'.$$
- $E_0$ is measured from the band edge at the interface. Energies are per electron and refer to motion along $z$: $T$ is the kinetic energy and $D=\langle V_\text{dep}\rangle$.

For numbers I use the trial function $\psi=\sqrt{b^3/2}\;z\,e^{-bz/2}$, which has
$$T=\frac{\hbar^2b^2}{8m},\qquad \langle z\rangle=\frac3b,\qquad D=\frac{3\kappa N_\text{dep}}{b}.$$

**The setting.** The acceptor density is 10¹⁸ cm$^{-3}$. The relative permittivity of Si is 11.7 at 300 K (compiled value, Ioffe Institute). The remaining inputs are assumed model parameters: a potential drop of 1.0 V across the depletion charge, a mass of 0.9 free-electron masses along $z$, and a threshold density $n_s=$ 10¹¹ cm$^{-2}$. With $\phi$ the potential drop and $N_A$ the acceptor density, full depletion gives
$$N_\text{dep}=\sqrt{2\varepsilon N_A\phi/e},$$
which is 3.60 × 10¹² cm$^{-2}$.

## First attempt (WRONG, kept for the record)

*Everything in this section inherits one mistake.*

I integrate the field inward from the bulk, where I let the Hartree potential vanish:
$$\tilde V_H(z)=-\kappa n_s\int_z^\infty(z'-z)\rho(z')\,dz'.$$
A potential is free up to a constant, I tell myself, so this one should serve as well as any other. I halve its mean to avoid double counting and write the energy per electron as
$$\tilde W=T+D+\tilde U,\qquad \tilde U=\tfrac12\langle\tilde V_H\rangle.\tag{A}$$
Now I stretch the state, $\psi_\lambda(z)=\sqrt\lambda\,\psi(\lambda z)$. The kinetic energy goes as $\lambda^2$, the other two terms as $1/\lambda$. Stationarity at $\lambda=1$ gives
$$2T=D+\tilde U,\qquad \tilde E_0=T+D+2\tilde U=3T+\tilde U.$$
The trial function has $\tilde U=-15\kappa n_s/(32b)$, and the minimum lies at
$$\tilde b^3=\frac{12m\kappa}{\hbar^2}\left(N_\text{dep}-\frac{5}{32}n_s\right).$$
In the setting this yields $\tilde E_0=$ 125.03 meV and a mean distance of 1.510 nm from the wall.

**Wrong answer:** the level falls and the layer widens as electrons are added.

## The symptom

I switch off the depletion charge. With $D=0$ the wrong theorem reads $2T=\tilde U$. But $\tilde V_H$ is nowhere positive, so $\tilde U<0$, and the kinetic energy would have to be negative.

The trial formula shows the same thing at finite $N_\text{dep}$. It has no positive $\tilde b$ once $n_s$ exceeds $32N_\text{dep}/5$, here 2.30 × 10¹³ cm$^{-2}$. Yet each added electron contributes $V_H'\ge0$, a force toward the wall. It cannot unbind the layer.

To find out which side is at fault, I use a form of the virial theorem that no constant can enter. For an eigenstate in a *fixed* potential $V$, the stretched state has energy $\lambda^2T+\langle V(z/\lambda)\rangle$. The wall at $z=0$ stays in place under the stretch, so stationarity gives
$$2T=\langle zV'\rangle.$$
The Hartree part of the right-hand side is
$$\langle zV_H'\rangle=\kappa n_s\iint_{z<z'}z\,\rho(z)\rho(z')\,dz\,dz'=\frac{\kappa n_s}{2}\iint\min(z,z')\,\rho(z)\rho(z')\,dz\,dz'.$$
This is positive, while my $\tilde U$ is negative.

## The faulty line

It is (A). The potential that starts from zero at the interface is
$$V_H(z)=\kappa n_s\int_0^\infty\min(z,z')\,\rho(z')\,dz',$$
and the two versions differ by
$$V_H(z)-\tilde V_H(z)=\kappa n_s\langle z\rangle.$$
This is constant in $z$, but it depends on the state. In the Schrödinger equation it shifts the eigenvalue and leaves $\psi$ alone. In an energy that I then vary, it is a term like any other, and under the stretch it goes as $1/\lambda$. By dropping it I lost $\kappa n_s\langle z\rangle/2$ from the energy.

I can also say what (A) describes instead. In a double integral over $\rho(z)\rho(z')$, the symmetric part of the kernel alone survives. For $\tilde V_H$ that part is $-|z-z'|/2$, whereas
$$\min(z,z')=\frac{z+z'}2-\frac{|z-z'|}2.$$
Varying (A) therefore puts the electrons in a potential whose slope is too small by $\kappa n_s/2$ at every $z$. The slip in the zero has become a missing force.

## Mended derivation

I fix $V_H(0)=0$ and define
$$U_H=\tfrac12\langle V_H\rangle=\frac{\kappa n_s}{2}\iint\min(z,z')\,\rho(z)\rho(z')\,dz\,dz',\qquad W=T+D+U_H.$$
The kernel is symmetric, so varying $W$ at fixed normalisation gives
$$-\frac{\hbar^2}{2m}\psi''+(V_\text{dep}+V_H)\psi=E_0\psi.$$
This is the Hartree equation I want, with the correct force. Its expectation value contains the full mean Hartree potential:
$$E_0=T+D+2U_H.$$
Under the stretch, $W(\lambda)=\lambda^2T+(D+U_H)/\lambda$. Stationarity at $\lambda=1$ gives the virial theorem
$$\boxed{2T=D+U_H},\qquad\text{hence}\qquad E_0=3T+U_H.$$
It agrees with the force form, since $\langle zV_\text{dep}'\rangle=D$ and $\langle zV_H'\rangle=U_H$. As $D\ge0$ and $U_H\ge0$, the theorem confines $U_H$ to the range from 0 to $2T$, and $E_0$ to the range from $3T$ to $5T$.

**Limit $n_s\to0$ at fixed $N_\text{dep}$.** Here $U_H\to0$ and $E_0=3T$. The potential is a triangular well. In scaled form, $-\psi''+x\psi=a\psi$, the ground state is an Airy function with $a=$ 2.338. Numerical integration gives $\langle x\rangle=$ 1.559, which is $2a/3$ and leaves $a/3$ for the kinetic energy.

**Limit $N_\text{dep}=0$.** Here $2T=U_H$ and $E_0=5T$. For the scaling I set $z=Lx$ with
$$L=\left(\frac{\hbar^2}{m\kappa n_s}\right)^{1/3},\qquad E_0=\eta\,\frac{\hbar^2}{mL^2}.$$
With $\psi(z)=L^{-1/2}\varphi(x)$ the Hartree equation becomes
$$-\tfrac12\varphi''(x)+\left[\int_0^\infty\min(x,x')\,\varphi^2(x')\,dx'\right]\varphi(x)=\eta\,\varphi(x).$$
No parameter is left, so $\eta$ and $\langle x\rangle$ are pure numbers for the ground state. Therefore
$$E_0\propto n_s^{2/3},\qquad \langle z\rangle\propto n_s^{-1/3}.$$
An eightfold density halves the width and quadruples the level. The trial function gives $\eta=$ 1.61. This lies below the plateau $V_H(\infty)=\kappa n_s\langle z\rangle$, which is 1.87 in the same unit, so the level is bound.

## Size of the error at threshold

The theorem also holds at the minimum within the trial family, because changing $b$ is exactly the stretch. With $U_H=33\kappa n_s/(32b)$ the mended minimum is
$$b^3=\frac{12m\kappa}{\hbar^2}\left(N_\text{dep}+\frac{11}{32}n_s\right).$$

| Quantity | Wrong | Mended |
|---|---|---|
| Kinetic energy $T$ (meV) | 41.80 | 42.18 |
| Mean distance $\langle z\rangle$ (nm) | 1.510 | 1.503 |
| Level $E_0$ (meV) | 125.03 | 127.35 |
| Shift from the $n_s\to0$ level (meV) | -0.73 | 1.60 |

The wrong level is too low by 2.33 meV, or 1.8 % of $E_0$. The wrong width is too large by 0.46 %. The mended ratio $E_0/T$ is 3.019, close to the depletion limit of 3, because $n_s$ is small beside $N_\text{dep}$ in this model.

Those small percentages hide the slip. The density shift exposes it. To first order in $n_s$, with $b_0$ the value of $b$ at $n_s\to0$,
$$E_0-E_0(0)=\frac{33}{16}\frac{\kappa n_s}{b_0},\qquad \tilde E_0-E_0(0)=-\frac{15}{16}\frac{\kappa n_s}{b_0}.$$
The wrong shift has the opposite sign and $5/11$ of the correct magnitude. The difference of the two is $3\kappa n_s/b_0$, the mean distance times $\kappa n_s$: precisely the "constant" I had thrown away.

**Note to self:** before varying or stretching an energy, check whether the discarded constant depends on the state. Here, setting $V_H(0)=0$ keeps the term that the virial theorem needs.